# Screening by doubly charged oxygen vacancies among immobile acceptors: a numerical check

```python
"""
Result under test: mobile vacancies of charge +z e and bulk density n0, with
immobile acceptors of density z*n0, screen a small potential over the length
    lambda_z = sqrt(eps*k*T / (z^2 e^2 n0)),  so  lambda_2 = lambda_1 / 2.
Symbols: eps = permittivity, T = temperature, phi = potential from the neutral
bulk, u = z*e*phi/(k*T), L = film thickness, D = vacancy diffusivity,
l_B = e^2/(4 pi eps k T).  Lengths in nm, potentials in V, densities in nm^-3.
Material parameters are rough typical values for the named oxides.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_bvp, quad
from scipy.special import gammaln

E_OVER_EPS0 = const.e / const.epsilon_0 * 1e9      # V nm
KB_EV = const.k / const.e                          # eV/K
PER_CM3 = 1e-21                                    # cm^-3 to nm^-3

temperature = 900.0
eps_r = 100.0
n0 = 1e18 * PER_CM3
thickness = 100.0
phi_s = 0.010
vt = KB_EV * temperature


def screening_length(z, density, permittivity=eps_r, temp=temperature):
    return np.sqrt(permittivity * KB_EV * temp / (E_OVER_EPS0 * z**2 * density))


def bjerrum_length(permittivity, temp):
    return E_OVER_EPS0 / (4 * np.pi * permittivity * KB_EV * temp)


lam1 = screening_length(1, n0)
lam2 = screening_length(2, n0)


# --- Vacancy statistics from explicit counting of states -------------------
def counted_means(sites, total, energy_over_kt):
    """Two regions of equal site number share a fixed number of vacancies."""
    n = np.arange(total + 1.0)

    def log_choose(k):
        return gammaln(sites + 1) - gammaln(k + 1) - gammaln(sites - k + 1)

    logp = log_choose(n) + log_choose(total - n) - energy_over_kt * n
    p = np.exp(logp - logp.max())
    mean = np.sum(n * p) / np.sum(p)
    return mean, total - mean


for z in (1, 2):
    w = z * phi_s / vt
    a, b = counted_means(1e7, 4000, w)
    assert abs(a / b / np.exp(-w) - 1) < 1e-3
    sites = 1e5
    a, b = counted_means(sites, 40000, w)
    odds = (a / (sites - a)) / (b / (sites - b))
    assert abs(odds / np.exp(-w) - 1) < 1e-3


# --- Nonlinear Poisson-Boltzmann equation in a deep half space -------------
def solve_half_space(mobile, surface_potential):
    """mobile: list of (charge number, density); the rest is fixed charge."""
    fixed = -sum(z * n for z, n in mobile)
    depth = 300.0

    def rhs(x, y):
        rho = fixed + sum(z * n * np.exp(-z * surface_potential * y[0] / vt)
                          for z, n in mobile)
        return np.vstack([y[1],
                          -E_OVER_EPS0 * rho / (eps_r * surface_potential)])

    x = np.linspace(0, depth, 601)
    guess = np.vstack([np.exp(-x / 15), -np.exp(-x / 15) / 15])
    sol = solve_bvp(rhs, lambda a, b: np.array([a[0] - 1, b[0]]),
                    x, guess, tol=1e-7, max_nodes=20000)
    assert sol.success
    return sol


def measured_length(mobile):
    sol = solve_half_space(mobile, 1e-5)
    near, far = sol.sol(5.0)[0], sol.sol(25.0)[0]
    return 20.0 / np.log(near / far)


num1 = measured_length([(1, n0)])
num2 = measured_length([(2, n0)])
assert abs(num1 / lam1 - 1) < 1e-3
assert abs(num2 / lam2 - 1) < 1e-3
assert abs(num2 / num1 - 0.5) < 1e-3

# Equal acceptor density: only half as many doubly charged vacancies.
ratio_equal_acceptors = measured_length([(2, n0 / 2)]) / num1
assert abs(ratio_equal_acceptors - 1 / np.sqrt(2)) < 1e-3

# Acceptors allowed to move in both cases.
ratio_mobile_acceptors = (measured_length([(2, n0), (-1, 2 * n0)])
                          / measured_length([(1, n0), (-1, n0)]))
assert abs(ratio_mobile_acceptors - 1 / np.sqrt(3)) < 1e-3


# --- Surface field beyond the linear range ---------------------------------
def field_factor(u):
    return np.sqrt(2 * (np.exp(-u) + u - 1)) / abs(u)


for potential in (0.05, -0.05):
    slope = -solve_half_space([(2, n0)], potential).sol(0.0)[1]
    assert abs(slope * lam2 / field_factor(2 * potential / vt) - 1) < 1e-3


# --- Closed film: blocking electrodes at +phi and -phi ---------------------
def solve_film(z, potential):
    def rhs(x, y, p):
        rho = z * n0 * np.expm1(-z * potential * (y[0] - p[0]) / vt)
        return np.vstack([y[1], -E_OVER_EPS0 * rho / (eps_r * potential)])

    def ends(a, b, p):
        return np.array([a[0] - 1, b[0] + 1, a[1] - b[1]])

    x = np.linspace(0, thickness, 401)
    left, right = np.exp(-x / 15), np.exp(-(thickness - x) / 15)
    guess = np.vstack([left - right, -(left + right) / 15])
    sol = solve_bvp(rhs, ends, x, guess, p=[0.0], tol=1e-7, max_nodes=20000)
    assert sol.success
    return sol


def linear_film(z, x):
    lam = screening_length(z, n0)
    return np.sinh((thickness / 2 - x) / lam) / np.sinh(thickness / (2 * lam))


x_check = np.linspace(0, thickness, 51)
for z in (1, 2):
    small = solve_film(z, 1e-5)
    assert np.max(abs(small.sol(x_check)[0] - linear_film(z, x_check))) < 1e-3

film1 = solve_film(1, phi_s)
film2 = solve_film(2, phi_s)
u2 = 2 * phi_s / vt
midplane = film2.sol(thickness / 2)[0]
assert abs(midplane + u2 / 6) < 0.005

# --- Correlations: quadrature of the fluctuation free energy ---------------
# Leading order only, for a uniform response and with the acceptors as a smooth
# background.  At the wave number that sets the decay, the leading-order cut is
# about a tenth larger, but higher orders offset most of this for z=2.  Discrete
# acceptors change the size of the cut and its dependence on z.
l_b = bjerrum_length(eps_r, temperature)


def fluctuation_integral(s):
    """s = density over n0; wave number q in units of 1/lambda_2 at n0."""
    def integrand(q):
        if q == 0:
            return 0.0
        a = s / q**2
        if a < 1e-4:
            return q**2 * (-a**2 / 2 + a**3 / 3)
        return q**2 * (np.log1p(a) - a)
    return (quad(integrand, 0, 5, epsabs=1e-11, epsrel=1e-11)[0]
            + quad(integrand, 5, np.inf, epsabs=1e-11, epsrel=1e-11)[0])


step = 0.02
curvature = (fluctuation_integral(1 + step) - 2 * fluctuation_integral(1)
             + fluctuation_integral(1 - step)) / step**2
correction_numeric = -curvature / (4 * np.pi**2 * n0 * lam2**3)
corr2 = 4 * l_b / (4 * lam2)
corr1 = l_b / (4 * lam1)
assert abs(correction_numeric / corr2 - 1) < 2e-3
corrected_ratio = 0.5 * np.sqrt((1 - corr2) / (1 - corr1))

# --- Charging time from the modes of linear drift and diffusion ------------
cells, scaled_film = 600, 60.0                     # film length in lambda
h = scaled_film / cells
band = np.diag(np.ones(cells - 1), 1) + np.diag(np.ones(cells - 1), -1)
grounded = band - 2 * np.eye(cells)
blocking = grounded.copy()
for end in (0, -1):
    grounded[end, end] = -3.0
    blocking[end, end] = -1.0
grounded /= h**2
blocking /= h**2
rates = np.sort(-np.linalg.eigvals(
    blocking @ (np.eye(cells) - np.linalg.inv(grounded))).real)
assert abs(rates[0]) < 1e-6
# The thick-film law has a relative correction of order lambda/L, here 1/60.
# In the 100 nm film with z=2, L/lambda is only 9.7, and the slowest relaxation
# time is about 13 % shorter than the law used for the charging times below.
assert abs(rates[1] / (2 / scaled_film) - 1) < 0.03

jump_length, attempt_rate, barrier = 0.28, 1e13, 0.6


def charging_time(lam, temp):
    diffusivity = jump_length**2 * attempt_rate * np.exp(-barrier / (KB_EV * temp))
    return lam * thickness / (2 * diffusivity)


eps_300 = 300.0
lam2_300 = screening_length(2, n0, eps_300, 300.0)

# --- Other neglected effects -----------------------------------------------
cell_edge = 0.39
oxygen_sites = 3 / cell_edge**3
site_fraction = n0 / oxygen_sites
binding = 0.3
paired = 6 * 2 * n0 / oxygen_sites * np.exp(binding / vt)
gap, carrier_mass = 2.8, 5.0
band_density = 2 * (2 * np.pi * carrier_mass * const.m_e * const.k * temperature
                    / const.h**2)**1.5 * 1e-27
intrinsic = band_density * np.exp(-gap / (2 * vt))
carrier_limit = 4 * n0 * (1 / 0.99**2 - 1)
fermi_depth = vt * np.log(band_density / carrier_limit)
field = -film2.sol(0.0)[1] * phi_s * 10            # V/nm to MV/cm
breakdown = 1.0
capacitance = eps_r * const.epsilon_0 / (lam2 * 1e-9) * 100   # F/m2 to uF/cm2
charge = eps_r * const.epsilon_0 * field * 1e8 * 100          # C/m2 to uC/cm2

# --- Thin HfO2 gate film for comparison ------------------------------------
hf_eps, hf_n, hf_thickness = 20.0, 1e19 * PER_CM3, 3.0
hf1 = screening_length(1, hf_n, hf_eps)
hf2 = screening_length(2, hf_n, hf_eps)
hf_corr = bjerrum_length(hf_eps, temperature) / hf2

print(f"SrTiO3-like film: T = {temperature:.0f} K, eps_r = {eps_r:.0f}")
print(f"vacancy density n0 = {n0 / PER_CM3:.1e} cm^-3")
print(f"acceptor density for z=2 = {2 * n0 / PER_CM3:.1e} cm^-3")
print(f"thickness = {thickness:.0f} nm, electrodes +/- {phi_s * 1e3:.0f} mV")
print(f"thermal voltage kT/e = {vt * 1e3:.2f} mV")
print(f"lambda_1 formula = {lam1:.3f} nm, numerical = {num1:.3f} nm")
print(f"lambda_2 formula = {lam2:.3f} nm, numerical = {num2:.3f} nm")
print(f"numerical ratio, equal vacancy density = {num2 / num1:.4f}")
print(f"ratio, equal acceptor density = {ratio_equal_acceptors:.4f}")
print(f"ratio, mobile acceptors = {ratio_mobile_acceptors:.4f}")
for z, film in ((1, film1), (2, film2)):
    print(f"z={z}: phi at 10 nm, linear = {linear_film(z, 10.0) * phi_s * 1e3:.3f} mV")
    print(f"z={z}: phi at 10 nm, nonlinear = {film.sol(10.0)[0] * phi_s * 1e3:.3f} mV")
print(f"u at +10 mV, z=2 = {u2:.4f}")
print(f"half-space field/linear at +10 mV = {field_factor(u2):.4f}")
print(f"half-space field/linear at -10 mV = {field_factor(-u2):.4f}")
print(f"half-space field/linear at +50 mV = {field_factor(5 * u2):.4f}")
print(f"half-space field/linear at -50 mV = {field_factor(-5 * u2):.4f}")
print(f"midplane potential, z=2 = {midplane * phi_s * 1e3:.3f} mV")
print(f"estimate -u*phi_s/6 = {-u2 * phi_s / 6 * 1e3:.3f} mV")
print(f"electrode field, z=2 = {field:.5f} MV/cm")
print(f"field / rough breakdown field ({breakdown:.0f} MV/cm) = {field / breakdown:.4f}")
print(f"electrode charge, z=2 = {charge:.4f} uC/cm2")
print(f"linear capacitance per electrode, z=2 = {capacitance:.2f} uF/cm2")
print(f"Bjerrum length l_B = {l_b:.4f} nm")
print(f"correlation cut of lambda^2, smooth acceptors, z=1 = {100 * corr1:.3f} %")
print(f"correlation cut of lambda^2, smooth acceptors, z=2 = {100 * corr2:.3f} %")
print(f"same, z=2, by quadrature = {100 * correction_numeric:.3f} %")
print(f"ratio lambda_2/lambda_1 with correlations, smooth acceptors = {corrected_ratio:.4f}")
print(f"vacant fraction of oxygen sites = {site_fraction:.2e}")
print(f"assumed pair binding = {binding:.1f} eV")
print(f"bound/free vacancies = {100 * paired:.2f} %")
print(f"assumed gap = {gap:.1f} eV, carrier mass = {carrier_mass:.0f} m_e")
print(f"intrinsic carrier density = {intrinsic / PER_CM3:.1e} cm^-3")
print(f"carriers that cut lambda_2 by 1 % = {carrier_limit / PER_CM3:.2e} cm^-3")
print(f"Fermi level below band edge at that density = {fermi_depth:.2f} eV")
print(f"jump {jump_length:.2f} nm, rate {attempt_rate:.0e} 1/s, barrier {barrier:.1f} eV")
print(f"charging time at 900 K = {charging_time(lam2, 900.0):.1e} s")
print(f"lambda_2 at 300 K without pair binding, eps_r = {eps_300:.0f}: {lam2_300:.3f} nm")
print(f"charging time at 300 K without pair binding = {charging_time(lam2_300, 300.0):.1e} s")
print(f"HfO2-like film: eps_r = {hf_eps:.0f}, T = {temperature:.0f} K")
print(f"HfO2: n0 = {hf_n / PER_CM3:.1e} cm^-3, thickness = {hf_thickness:.0f} nm")
print(f"HfO2: lambda_1 = {hf1:.3f} nm, lambda_2 = {hf2:.3f} nm")
print(f"HfO2: leading-order correlation cut of lambda_2^2 (outside its range) = {100 * hf_corr:.0f} %")
print("success")
```

It prints:

```
SrTiO3-like film: T = 900 K, eps_r = 100
vacancy density n0 = 1.0e+18 cm^-3
acceptor density for z=2 = 2.0e+18 cm^-3
thickness = 100 nm, electrodes +/- 10 mV
thermal voltage kT/e = 77.56 mV
lambda_1 formula = 20.703 nm, numerical = 20.703 nm
lambda_2 formula = 10.351 nm, numerical = 10.351 nm
numerical ratio, equal vacancy density = 0.5000
ratio, equal acceptor density = 0.7071
ratio, mobile acceptors = 0.5774
z=1: phi at 10 nm, linear = 6.088 mV
z=1: phi at 10 nm, nonlinear = 6.059 mV
z=2: phi at 10 nm, linear = 3.804 mV
z=2: phi at 10 nm, nonlinear = 3.649 mV
u at +10 mV, z=2 = 0.2579
half-space field/linear at +10 mV = 0.9588
half-space field/linear at -10 mV = 1.0449
half-space field/linear at +50 mV = 0.8243
half-space field/linear at -50 mV = 1.2702
midplane potential, z=2 = -0.415 mV
estimate -u*phi_s/6 = -0.430 mV
electrode field, z=2 = 0.00964 MV/cm
field / rough breakdown field (1 MV/cm) = 0.0096
electrode charge, z=2 = 0.0854 uC/cm2
linear capacitance per electrode, z=2 = 8.55 uF/cm2
Bjerrum length l_B = 0.1857 nm
correlation cut of lambda^2, smooth acceptors, z=1 = 0.224 %
correlation cut of lambda^2, smooth acceptors, z=2 = 1.794 %
same, z=2, by quadrature = 1.794 %
ratio lambda_2/lambda_1 with correlations, smooth acceptors = 0.4961
vacant fraction of oxygen sites = 1.98e-05
assumed pair binding = 0.3 eV
bound/free vacancies = 1.14 %
assumed gap = 2.8 eV, carrier mass = 5 m_e
intrinsic carrier density = 2.1e+13 cm^-3
carriers that cut lambda_2 by 1 % = 8.12e+16 cm^-3
Fermi level below band edge at that density = 0.76 eV
jump 0.28 nm, rate 1e+13 1/s, barrier 0.6 eV
charging time at 900 K = 1.5e-06 s
lambda_2 at 300 K without pair binding, eps_r = 300: 10.351 nm
charging time at 300 K without pair binding = 7.9e+00 s
HfO2-like film: eps_r = 20, T = 900 K
HfO2: n0 = 1.0e+19 cm^-3, thickness = 3 nm
HfO2: lambda_1 = 2.928 nm, lambda_2 = 1.464 nm
HfO2: leading-order correlation cut of lambda_2^2 (outside its range) = 63 %
success
```
